\section*{The Best Step for a Finite-Difference Effective Mass}

\section*{Question}

An effective mass is to be found from three band energies, one at a band minimum and one at a distance $h$ on either side. A large step samples the band where it is no longer parabolic. A small step divides the errors of the eigenvalues by a small number. Which step is best for a light electron above a direct gap, how accurate is the mass obtained with it, and how do both depend on the eigenvalue error?

\section*{Answer}

For a band whose first departure from a parabola is quartic, the best step grows as the fourth root of the eigenvalue error, and the smallest guaranteed error of the mass grows as its square root. With a mass of $0.07$ electron masses, a gap of $1.5$ eV and eigenvalues good to $10^{-6}$ eV, the best step is about $0.0056\ \text{\AA}^{-1}$, and the mass is then guaranteed to about $0.2\%$ of its value. The derivation follows.

\subsection*{The estimate and its two errors}

Let $k$ be measured from a nondegenerate minimum along a fixed line, with $E(-k)=E(k)$. The mass along this line is $m=\hbar^2/E''(0)$. Its estimate is
\begin{equation}
m_{\rm fd}=\frac{\hbar^2}{D(h)},\qquad
D(h)=\frac{E(h)-2E(0)+E(-h)}{h^2}.
\end{equation}
The Taylor series of an even function has even powers alone, so
\begin{equation}
E(\pm h)=E(0)+\frac{h^2}{2}E''(0)+\frac{h^4}{24}E''''(0)+\dots
\end{equation}
Adding the two energies, subtracting $2E(0)$ and dividing by $h^2$ gives
\begin{equation}
D(h)=E''(0)+\frac{h^2}{12}E''''(0)+\dots
\end{equation}
The leading bias therefore has magnitude $Bh^2$, with $B=|E''''(0)|/12$.

Now let the computed energies at $h$, $0$ and $-h$ contain errors $e_+$, $e_0$ and $e_-$, each of magnitude at most $\varepsilon$. They change $D$ by
\begin{equation}
\frac{e_+-2e_0+e_-}{h^2},\qquad
\left|\frac{e_+-2e_0+e_-}{h^2}\right|\le\frac{4\varepsilon}{h^2}.
\end{equation}
The limit is reached when $e_+=e_-=\pm\varepsilon$ and $e_0=\mp\varepsilon$. One of these two choices has the sign of the bias, so a guarantee must add the magnitudes. With the bias taken to leading order, the bound is
\begin{equation}
T(h)=Bh^2+\frac{N}{h^2},\qquad N=4\varepsilon. \label{eq:total}
\end{equation}

This describes errors that vary irregularly from one $k$ point to the next. A common shift of the three energies drops out, because $1-2+1=0$. A smooth error $c\,k^2$ behaves differently again: it adds $2c$ to $D$ for every $h$, so no choice of step removes it. The estimate below concerns the irregular part.

\subsection*{The best step}

Completing the square in Eq.~\eqref{eq:total} gives
\begin{equation}
T(h)=\left(\sqrt{B}\,h-\frac{\sqrt{N}}{h}\right)^2+2\sqrt{BN},
\end{equation}
since the cross term of the square is $-2\sqrt{BN}$. The square vanishes when $h^2=\sqrt{N/B}$, hence
\begin{equation}
h_{\rm opt}=\left(\frac{N}{B}\right)^{1/4}
=\left(\frac{4\varepsilon}{B}\right)^{1/4},
\qquad T_{\min}=2\sqrt{BN}=4\sqrt{B\varepsilon}. \label{eq:opt}
\end{equation}
At this step bias and noise bound are equal. The fourth root arises because one part grows as $h^2$ while the other falls as $h^{-2}$: their ratio varies as $h^4$.

\subsection*{How nonparabolic is the band?}

A two-band model supplies $B$. A conduction state and a valence state, separated by a gap $G$, are coupled linearly in $k$:
\begin{equation}
H(k)=\begin{pmatrix}0&Pk\\Pk&-G\end{pmatrix}.
\end{equation}
The separate free-electron kinetic term is left out, so in this model the mass comes from the coupling of the two bands alone. Keeping it, at fixed total mass, would multiply $B$ by $(1-m/m_e)^2$ and the least relative error found below by $1-m/m_e$, a change of $7\%$ for $m=0.07\,m_e$. Setting $\det(H-E)=0$ gives $-E(-G-E)-P^2k^2=0$, or $E(E+G)=P^2k^2$. Division by $G$ yields
\begin{equation}
E\left(1+\frac{E}{G}\right)=Ak^2,\qquad
A=\frac{P^2}{G}.
\end{equation}
The root that vanishes at $k=0$ is the conduction band,
\begin{equation}
E(k)=\frac{G}{2}\left(\sqrt{1+\frac{4Ak^2}{G}}-1\right)
=Ak^2-\frac{A^2k^4}{G}+\frac{2A^3k^6}{G^2}-\dots \label{eq:band}
\end{equation}
where $\sqrt{1+u}=1+u/2-u^2/8+u^3/16-\dots$ was used with $u=4Ak^2/G$. The quadratic term gives $E''(0)=2A$, so $A=\hbar^2/(2m)$. The quartic term gives $E''''(0)=-24A^2/G$, so $B=2A^2/G$.

The sign has a direct meaning. The band rises more slowly than its parabola, the curvature comes out too small, and without noise the mass comes out too large. With the dimensionless step variable $x=Ah^2/G$, Eq.~\eqref{eq:band} gives
\begin{equation}
\frac{D(h)}{2A}=\frac{E(h)}{Ah^2}
=\frac{\sqrt{1+4x}-1}{2x}=1-x+2x^2-\dots \label{eq:closed}
\end{equation}
The relative bias of the curvature is thus $-x$ to leading order.

Inserting $B=2A^2/G$ in Eq.~\eqref{eq:opt} leads to
\begin{align}
h_{\rm opt}&=\left(\frac{2\varepsilon G}{A^2}\right)^{1/4},
\qquad Ah_{\rm opt}^2=\sqrt{2\varepsilon G},\\
\frac{T_{\min}}{2A}&=\frac{4}{2A}\sqrt{\frac{2A^2\varepsilon}{G}}
=2\sqrt{\frac{2\varepsilon}{G}}=\sqrt{\frac{8\varepsilon}{G}}.
\label{eq:best}
\end{align}
The best step reaches an energy equal to the geometric mean of $2\varepsilon$ and the gap. In this model neither this energy nor the relative error depends on the mass. The reason is that $k$ enters the band energy through the product $Ak^2$: a change of mass stretches the $k$ axis, and the best step stretches with it, as $\sqrt{m}$.

The result requires $x\ll1$ at the optimum, that is, $\sqrt{2\varepsilon/G}\ll1$.

\subsection*{Numbers for a light electron}

The parameters are round model values for a light electron above a direct gap. In a real cubic crystal further bands make $B$ depend on direction: for a GaAs-like conduction band it is close to $2A^2/G$ along $[100]$ and larger by $20$ to $30\%$ along $[110]$ and $[111]$, which shortens the best step by $5$ to $6\%$ and raises the least error by $10$ to $13\%$ of its value. With $m=0.07$ electron masses, $G=1.5$ eV and $\varepsilon=10^{-6}$ eV,
\begin{align}
A&=\frac{3.810}{0.07}\ \text{eV\,\AA}^2=54.43\ \text{eV\,\AA}^2,\\
B&=\frac{2(54.43)^2}{1.5}\ \text{eV\,\AA}^4
\approx3950\ \text{eV\,\AA}^4,\\
h_{\rm opt}&=\left(\frac{4\times10^{-6}}{3950}\right)^{1/4}\text{\AA}^{-1}
=0.00564\ \text{\AA}^{-1}.
\end{align}
This is $0.002985$ inverse bohr. The parabolic energy at the step is $\sqrt{2\times10^{-6}\times1.5}$ eV, or $1.73$ meV. Bias and noise bound are each $0.126\ \text{eV\,\AA}^2$. Their sum, divided by the true curvature $2A=108.9\ \text{eV\,\AA}^2$, is $0.23\%$. Diagonalizing the matrix and trying every sign combination of the three errors gives the same figure.

The errors of the mass are one-sided here. At the optimum the noise can at most cancel the bias or double it. To leading order the curvature therefore lies between its true value and a value too small by the fraction $\sqrt{8\varepsilon/G}$. Since $m_{\rm fd}$ is inversely proportional to $D$, the mass lies between $0.07000$ and $0.07016$ electron masses.

Other steps show the two regimes. The last column is the worst error found by diagonalization, relative to the true curvature.
\begin{center}
\begin{tabular}{cccc}
$h$ ($\text{\AA}^{-1}$) & bias $x$ (\%) & noise bound (\%) & worst error (\%)\\
0.001 & 0.004 & 3.67 & 3.68\\
0.00564 & 0.115 & 0.115 & 0.23\\
0.02 & 1.45 & 0.009 & 1.42\\
0.05 & 9.07 & 0.0015 & 7.73
\end{tabular}
\end{center}
At $0.001\ \text{\AA}^{-1}$ nearly all of the error is noise, and at $0.05\ \text{\AA}^{-1}$ nearly all of it is nonparabolicity. Better eigenvalues would not help in the last row. If the energies come from a mesh of that spacing, the three-point mass is wrong by several per cent however well each energy is converged. The leading estimate $x$ is itself too large there, because $x=0.09$ is no longer very small; the closed form in Eq.~\eqref{eq:closed} accounts for the $7.7\%$.

\subsection*{How sharp is the optimum?}

Let $h=f\,h_{\rm opt}$. Then $Bh^2=f^2\sqrt{BN}$ and $N/h^2=f^{-2}\sqrt{BN}$, so
\begin{equation}
\frac{T(fh_{\rm opt})}{T_{\min}}=\frac{f^2+f^{-2}}{2}.
\end{equation}
A step wrong by a factor of two in either direction raises the guaranteed error by a factor $2.125$; diagonalization gives $2.13$ for half the step and $2.11$ for twice the step. A rough value of $\varepsilon$ is therefore sufficient. If it is misjudged by a factor of $16$, the step is wrong by a factor of two.

\subsection*{The scaling and its first correction}

When $\varepsilon$ is varied from $10^{-8}$ to $10^{-4}$ eV, a numerical search for the best step gives a fitted power of $0.251$. The small excess over $1/4$ follows from the next term of the band. With noise of the same sign as the bias, the relative error has magnitude
\begin{equation}
r(x)=x-2x^2+\frac{x_0^2}{x},\qquad x_0=\sqrt{\frac{2\varepsilon}{G}},
\end{equation}
because $4\varepsilon/(2Ah^2)=2\varepsilon/(Gx)$. Setting $r'(x)=1-4x-x_0^2/x^2$ to zero gives $x=x_0(1-4x)^{-1/2}\approx x_0(1+2x_0)$. Since $h$ varies as $\sqrt{x}$, the best step is longer than the leading formula by the fraction $x_0$. For $\varepsilon=10^{-4}$ eV this fraction is $1.2\%$, in agreement with the searched step of $0.01805\ \text{\AA}^{-1}$ against $0.01784\ \text{\AA}^{-1}$ from the formula. At $10^{-8}$ eV the difference is not visible in the printed digits.

\subsection*{Random errors instead of a bound}

Suppose the errors have zero mean and standard deviation $\sigma$. The mean of bias times noise vanishes, and the mean square error of $D$ is
\begin{equation}
B^2h^4+\frac{N^2}{h^4}
=\left(Bh^2-\frac{N}{h^2}\right)^2+2BN,
\end{equation}
where $N^2$ is now the variance of $e_+-2e_0+e_-$. The minimum is again at $h^4=N/B$. The least relative rms error is
\begin{equation}
\frac{\sqrt{2BN}}{2A}=\frac{1}{2A}\sqrt{\frac{4A^2N}{G}}=\sqrt{\frac{N}{G}}.
\end{equation}
For three independent errors the variance is $(1+4+1)\sigma^2$, so $N=\sqrt6\,\sigma$. If one eigenvalue is used for both $h$ and $-h$, the combination is $2e_+-2e_0$, its variance is $(4+4)\sigma^2$, and $N=\sqrt8\,\sigma$. For $\sigma=10^{-6}$ eV the best steps are $0.0050$ and $0.0052\ \text{\AA}^{-1}$, with rms errors of $0.13\%$ and $0.14\%$. The change in the statistics of the noise alters the prefactor and leaves the fourth root in place.

Rounding is a concrete source of bounded errors. Eigenvalues rounded to a spacing $2\varepsilon$ are each wrong by at most $\varepsilon$. In a test with random band offsets and steps within $2\%$ of $h_{\rm opt}$, the largest error reached $0.998$ of the bound $T(h)$. This happens only at particular steps. The energies at $h$ and $-h$ round alike, so at a fixed step the rounded difference $E(h)-E(0)$ takes one of two values, set by the fractional part of $[E(h)-E(0)]/(2\varepsilon)$. The bound is approached when that fraction is close to one. At $h_{\rm opt}$ itself the fraction is $0.03$ and no offset gives more than $0.51$ of the bound; over the range of steps the typical error is about half the bound.

\subsection*{When the fourth root fails}

The power $1/4$ belongs to the three-point formula and a nonzero quartic term. If $E''''(0)=0$ but the sixth derivative is not zero, the bias has magnitude $Ch^4$ with $C=|E^{(6)}(0)|/360$, since $2/6!=1/360$. Setting the derivative of $Ch^4+4\varepsilon/h^2$ to zero gives $4Ch^3=8\varepsilon/h^3$, so
\begin{equation}
h_{\rm opt}=\left(\frac{2\varepsilon}{C}\right)^{1/6}.
\end{equation}
The assumption of a nondegenerate minimum also matters. In a zincblende crystal with spin-orbit coupling the minimum is spin-degenerate, and along $[110]$ the two bands, ordered by energy, contain terms $\pm\beta|k|^3$, which are even in $k$ but have no Taylor series in even powers. They add a bias $2\beta h$, and minimizing $2\beta h+4\varepsilon/h^2$ gives $h=(4\varepsilon/\beta)^{1/3}$ once this term dominates. For $2\beta$ between $10$ and $27\ \text{eV\,\AA}^3$ this bias is $0.06$ to $0.15\ \text{eV\,\AA}^2$ at $0.00564\ \text{\AA}^{-1}$, comparable with the quartic one. Averaging the two spin bands removes it.

Finally, a gap so small that $\varepsilon/G$ is not small leaves no range of steps in which the band is both parabolic and resolved above the noise. Equation~\eqref{eq:best} shows the approach to this limit: at fixed $\varepsilon$, the guaranteed relative error grows as $G^{-1/2}$ as long as $\varepsilon/G\ll1$. Beyond that range the formula overstates the curvature error, which at $\varepsilon/G=0.1$ is $0.58$ at best rather than $0.89$; the mass is then of no use in either case.

The full set of values is in the numerical output below.

\section*{Computed results}
\begin{verbatim}
INPUT
band-edge mass m = 0.07 electron masses
gap G = 1.5 eV
eigenvalue error bound eps = 1e-06 eV
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
A = hbar^2/(2 m) = 54.428 eV angstrom^2
true curvature 2A = 108.86 eV angstrom^2
bias coefficient B = 2A^2/G = 3949.9 eV angstrom^4
OPTIMUM FOR BOUNDED ERRORS
h_opt (formula) = 0.005641 1/angstrom
h_opt (formula) = 0.002985 1/bohr
A h_opt^2 = 1.7321 meV
x = A h_opt^2/G = 0.001155 (no unit)
bias part B h^2 = 0.12570 eV angstrom^2
noise part 4 eps/h^2 = 0.12570 eV angstrom^2
relative error, formula = 0.2309 %
relative error, diagonalization = 0.2307 %
smallest mass at h_opt = 0.070000 electron masses
largest mass at h_opt = 0.070162 electron masses
STEP TABLE: h (1/angstrom), bias %, noise %, sum %, diagonalized %
0.00100  0.0036  3.6746  3.6782  3.6782
0.00200  0.0145  0.9186  0.9332  0.9331
0.00564  0.1155  0.1155  0.2309  0.2307
0.02000  1.4514  0.0092  1.4606  1.4199
0.05000  9.0714  0.0015  9.0729  7.7256
NOISE TABLE: eps (eV), h searched, h formula (1/angstrom), error searched %, formula %
1e-04  0.018047  0.017839  2.2829  2.3094
1e-05  0.010068  0.010032  0.7276  0.7303
1e-06  0.005648  0.005641  0.2307  0.2309
1e-07  0.003173  0.003172  0.0730  0.0730
1e-08  0.001784  0.001784  0.0231  0.0231
fitted power of eps in searched h = 0.2511 (no unit)
COST OF A WRONG STEP: factor on h, factor on worst error
0.5  2.127
2.0  2.109
3.0  4.470
RANDOM ERRORS, sigma = 1e-06 eV: h sampled, h formula (1/angstrom), rms error sampled %, formula %
independent: 0.00499  0.00499  0.1278  0.1278
tied at +h,-h: 0.00518  0.00517  0.1374  0.1373
rounding spacing = 2e-06 eV
largest rounded error / bound = 0.9981 (no unit)
\end{verbatim}
